# Linear response of an insulator to a phonon from occupied orbitals: verification in Python

```python
# Self-consistent Sternheimer equation for a phonon u_{Rs} = lam e_s exp(iqR) + c.c.:
#   [H_{k+q} + alpha P_{k+q} - eps_nk] du = -(1 - P_{k+q}) dv u_nk   (P: occupied states only)
#   dn = (4/L) sum_{k,n occ} conj(u_nk) du,   dv = dv_ion + w(q+G) dn_G + f_xc dn
# dn, dv: periodic parts of the exp(iqx) component per unit lam. 1D chain, ring of L cells,
# nx points per cell, k = 2 pi j/(L a). Soft Coulomb e^2/(4 pi eps0 sqrt(x^2+b^2)), model local
# v_xc = -U (n/nbar)^(1/3). Reference: self-consistent frozen phonon on the whole ring. SI units.
import numpy as np
from scipy.linalg import eigh
from scipy.special import k0, expit
from scipy.integrate import quad
from scipy.constants import hbar, m_e, e, epsilon_0, pi, angstrom

a, L, nx, nv = 5e-10, 9, 15, 2
Z, bion, tau = (2, 2), (0.8e-10, 1.0e-10), (0.0, 0.45*a)
bee, U, jq, beta = 1.0e-10, 3e-19, 2, 0.3
gam, dhop, kT = 0.5e-19, a/4, 0.3e-19
N, dx, nbar, ke2 = L*nx, a/nx, 2*nv/a, e**2/(4*pi*epsilon_0)
q = 2*pi*jq/(L*a)
fold = lambda m: 2*pi*((m + N//2) % N - N//2)/(L*a)
Kc = lambda j: fold(j + L*np.arange(nx))          # wave vectors k+G on the grid
Kr, xr = fold(np.arange(N)), dx*np.arange(N)
def soft(K, b):                                    # transform of soft Coulomb, K=0 dropped
    return np.where(K == 0, 0.0, ke2*2*k0(np.where(K == 0, 1.0, np.abs(K)*b)))
kin = lambda K, g: hbar**2*K**2/(2*m_e) + g*np.sin(K*dhop)
def op(f):                                         # grid matrix of an operator diagonal in K
    n = len(f); F = np.fft.fft(np.eye(n))/np.sqrt(n)
    return F.conj().T @ (f[:, None]*F)
vxc = lambda n: -U*(n/nbar)**(1/3)
fxc = lambda n: -U/(3*nbar)*(n/nbar)**(-2/3)
rel = lambda x, y: np.max(np.abs(x - y))/np.max(np.abs(y))
onring = lambda p: 2*np.real(np.exp(1j*q*xr)*np.tile(p, L))
head = lambda p: np.mean(p)                        # G=0 coefficient
cx = lambda z: f"{z.real:+.5e} {z.imag:+.5e}i"

assert abs(quad(lambda t: 1/np.sqrt(1+t*t), 0, np.inf, weight='cos', wvar=q*bee)[0]
           - k0(q*bee)) < 1e-6

# ground state in the primitive cell
Vion = np.real(nx*np.fft.ifft(sum(-Z[s]*soft(Kc(0), bion[s])*np.exp(-1j*Kc(0)*tau[s])/a
                                  for s in (0, 1))))
Hk = lambda j, V, g=0.0: op(kin(Kc(j), g)) + np.diag(V)
occ = lambda H: eigh(H, subset_by_index=[0, nv-1])
n0 = np.full(nx, nbar)
for it in range(800):
    V0 = Vion + np.real(op(soft(Kc(0), bee)) @ n0) + vxc(n0)
    nn = sum(np.sum(abs(occ(Hk(j, V0))[1])**2, 1) for j in range(L))*2/(L*dx)
    if rel(nn, n0) < 1e-12: break
    n0 = n0 + beta*(nn - n0)
assert it < 799
def bands(g): return np.array([np.linalg.eigvalsh(Hk(j, V0, g)) for j in range(L)])
E = bands(0.0)
gap, W = E[:, nv].min() - E[:, nv-1].max(), E[:, nv-1].max() - E[:, 0].min()
assert gap > 1e-20
alpha = 2*W

def dvion(j, pol):
    K = Kc(j)
    return nx*np.fft.ifft(sum(-1j*K*pol[s]*(-Z[s])*soft(K, bion[s])*np.exp(-1j*K*tau[s])/a
                              for s in (0, 1)))
def stern(j, dv, al, g=0.0):                       # term A, built from occupied states only
    A, leak, emin = np.zeros(nx, complex), 0.0, np.inf
    for jk in range(L):
        ek, uk = occ(Hk(jk, V0, g)); H = Hk(jk+j, V0, g); uq = occ(H)[1]
        P = uq @ uq.conj().T
        for n in range(nv):
            S = H + al*P - ek[n]*np.eye(nx); r = dv*uk[:, n]
            du = np.linalg.solve(S, -(r - P @ r))
            A += uk[:, n].conj()*du
            leak = max(leak, np.linalg.norm(P @ du)/np.linalg.norm(du))
            emin = min(emin, np.linalg.eigvalsh(S)[0])
    return A*2/(L*dx), leak, emin
def scf_stern(j, dv0):
    Kop, dv = op(soft(Kc(j), bee)) + np.diag(fxc(n0)), dv0.copy()
    for i in range(400):
        dn = 2*stern(j, dv, alpha)[0]; new = dv0 + Kop @ dn
        if rel(new, dv) < 1e-11: return dv, dn, i
        dv = dv + beta*(new - dv)
    raise AssertionError("no convergence")
def pairs(j, dv, g, weight):                       # explicit pair sums, one row per k
    rows = []
    for jk in range(L):
        ek, uk = np.linalg.eigh(Hk(jk, V0, g)); eq, uq = np.linalg.eigh(Hk(jk+j, V0, g))
        M = uq.conj().T @ (dv[:, None]*uk)
        rows.append(np.sum(uk.conj()*(uq @ (weight(ek[None, :], eq[:, None])*M)), 1))
    return np.array(rows)*2/(L*dx)
low = (np.arange(nx) < nv).astype(float)
def inv(d): return np.where(abs(d) < 1e-27, 0.0, 1/np.where(abs(d) < 1e-27, 1.0, d))
w_ins = lambda en, em: (low[None, :] - low[:, None])*inv(en - em)
w_vv = lambda en, em: low[None, :]*low[:, None]*inv(en - em)
mu = 0.5*(E[:, 1].min() + E[:, 1].max())
fd = lambda x: expit((mu - x)/kT)
w_met = lambda en, em: np.where(abs(en-em) < 1e-27, -fd(en)*(1-fd(en))/kT + 0*em,
                                (fd(en) - fd(em))*inv(en - em))

# whole ring
def ring_ion(lam):
    R = a*np.arange(L); c = np.zeros(N, complex)
    for s, ps in ((0, 1.0), (1, 0.0)):
        pos = R + tau[s] + 2*lam*ps*np.cos(q*R)
        c += -Z[s]*soft(Kr, bion[s])*np.exp(-1j*np.outer(Kr, pos)).sum(1)/(L*a)
    return np.real(N*np.fft.ifft(c))
Tr = {0.0: np.real(op(kin(Kr, 0.0))), gam: op(kin(Kr, gam))}
def ring_n(V, g=0.0, metal=False):
    ev, psi = np.linalg.eigh(Tr[g] + np.diag(V))
    f = fd(ev) if metal else (np.arange(N) < nv*L).astype(float)
    return 2*(abs(psi)**2 @ f)/dx, ev
def ring_scf(lam):
    Vi, n = ring_ion(lam), np.tile(n0, L)
    for i in range(800):
        V = Vi + np.real(np.fft.ifft(soft(Kr, bee)*np.fft.fft(n))) + vxc(n)
        new, ev = ring_n(V)
        if rel(new, n) < 1e-11: return new, V, ev
        n = n + beta*(new - n)
    raise AssertionError("no convergence")
def ring_fd(dv, g, metal, h=2e-15):                # fixed potential change, no self-consistency
    V = np.tile(V0, L)
    return (ring_n(V + h*onring(dv), g, metal)[0] - ring_n(V - h*onring(dv), g, metal)[0])/(2*h)

lam = 1e-14
dv0 = dvion(jq, (1.0, 0.0))
err_ion = rel(onring(dv0), (ring_ion(lam) - ring_ion(-lam))/(2*lam)); assert err_ion < 1e-6
assert rel(np.sort(E.ravel()), ring_n(np.tile(V0, L))[1]) < 1e-11
A1, leak, emin = stern(jq, dv0, alpha); A2 = stern(jq, dv0, 10*W)[0]
err_al = rel(A1, A2); assert err_al < 1e-10 and leak < 1e-10
pred = min(min(E[(j+jq) % L, nv] - E[j, nv-1], alpha + E[(j+jq) % L, 0] - E[j, nv-1])
           for j in range(L))
assert emin > 0 and abs(emin - pred) < 1e-10*pred
sing = np.min(abs(np.linalg.eigvalsh(Hk(1, V0) - E[L-1, 1]*np.eye(nx)))); assert sing < 1e-10*gap
err_sos = rel(2*A1, pairs(jq, dv0, 0.0, w_ins).sum(0)); assert err_sos < 1e-10
vv = pairs(jq, dv0, 0.0, w_vv); vvB = pairs(-jq, dv0.conj(), 0.0, w_vv).conj()
vv_k, vv_s = abs(vv).max(), abs(vv.sum(0) + vvB.sum(0)).max()
assert vv_k > 1e-2*abs(A1).max() and vv_s < 1e-10*vv_k

dv, dn, nit = scf_stern(jq, dv0)
(npl, Vp, evp), (nmi, Vm, evm) = ring_scf(lam), ring_scf(-lam)
dn_fd, dV_fd = (npl - nmi)/(2*lam), (Vp - Vm)/(2*lam)
assert rel(0.5*(npl + nmi), np.tile(n0, L)) < 1e-6
err_n, err_v = rel(onring(dn), dn_fd), rel(onring(dv), dV_fd)
assert err_n < 2e-5 and err_v < 2e-5
spec = abs(np.fft.fft(dn_fd)); mm = np.arange(N) % L
other = spec[(mm != jq) & (mm != L-jq)].max()/spec.max(); assert other < 2e-5
chi0 = np.array([pairs(jq, c, 0.0, w_ins).sum(0) for c in np.eye(nx)]).T
eps = np.eye(nx) - (op(soft(Kc(jq), bee)) + np.diag(fxc(n0))) @ chi0
err_dy = rel(dv, np.linalg.solve(eps, dv0)); assert err_dy < 1e-9
ei = np.linalg.eigvals(eps); assert abs(1 - beta*ei).max() < 1
dvt = scf_stern(0, dvion(0, (1.0, 1.0)))[0]        # tolerance set by grid aliasing
err_t = rel(dvt, -np.fft.ifft(1j*Kc(0)*np.fft.fft(V0))); assert err_t < 1e-3
uk = occ(Hk(-1, V0))[1]; uq = np.linalg.eigh(Hk(1, V0))[1]
Mel = lambda m, p: abs(uq[:, m].conj() @ (p*uk[:, 1]))
pr = np.sort(evp[np.argsort(abs(evp - E[1, 1]))[:2]]); split = pr[1] - pr[0]
assert abs(split - 2*lam*Mel(1, dv)) < 1e-4*split

# broken time reversal: A + B is right, 2A is wrong, valence pairs still cancel
Eg = bands(gam); assert Eg[:, nv].min() > Eg[:, nv-1].max()
Ag = stern(jq, dv0, alpha, gam)[0]; Bg = stern(-jq, dv0.conj(), alpha, gam)[0].conj()
ref = ring_fd(dv0, gam, False); e_ab, e_2a = rel(onring(Ag+Bg), ref), rel(onring(2*Ag), ref)
assert e_ab < 1e-5 and e_2a > 1e-3
g1, g2 = pairs(jq, dv0, gam, w_vv), pairs(-jq, dv0.conj(), gam, w_vv).conj()
assert abs(g1.sum(0) + g2.sum(0)).max() < 1e-9*abs(g1).max()
# fractional occupations: pairs inside the lowest bands matter
ref = ring_fd(dv0, 0.0, True); full = pairs(jq, dv0, 0.0, w_met).sum(0)
cut = pairs(jq, dv0, 0.0, lambda x, y: w_met(x, y)*(1 - np.outer(low, low))).sum(0)
e_m, e_c = rel(onring(full), ref), rel(onring(cut), ref)
assert e_m < 1e-5 and e_c > 1e-2

wq = float(soft(np.array(q), bee)); conv = angstrom/e
print(f"a = {a:.2e} m, L = {L}, nx = {nx}, filled bands = {nv}, Z = {Z}")
print(f"b_A = {bion[0]:.2e} m, b_B = {bion[1]:.2e} m, b_ee = {bee:.2e} m, tau_B = {tau[1]:.3e} m")
print(f"U = {U:.2e} J, nbar = {nbar:.3e} 1/m, beta = {beta}, lambda = {lam:.1e} m")
print(f"e^2/(4 pi eps0) = {ke2:.5e} J m, q = {q:.5e} 1/m")
print(f"K0(q b_ee) = {k0(q*bee):.5f}, K0(q b_A) = {k0(q*bion[0]):.5f}, w(q) = {wq:.5e} J m")
print(f"n0 min = {n0.min():.4e} 1/m, max = {n0.max():.4e} 1/m, mean f_xc = {fxc(n0).mean():.4e} J m")
print(f"gap = {gap:.4e} J = {gap/e:.3f} eV")
print(f"valence width W = {W:.4e} J, alpha = 2W = {alpha:.4e} J")
print(f"|eig| min of H_(k+q)-eps at k=-q/2 = {sing:.1e} J (singular)")
print(f"lowest eig of shifted operator = {emin:.4e} J")
print(f"|P du|/|du| max = {leak:.1e}, change for alpha=10W = {err_al:.1e}")
print(f"Sternheimer vs sum over empty states: {err_sos:.1e}")
print(f"valence-valence: largest single-k term = {vv_k:.3e} 1/m^2, total = {vv_s:.1e} 1/m^2")
print(f"max|dn| unscreened = {abs(2*A1).max():.4e} 1/m^2, screened = {abs(dn).max():.4e} 1/m^2")
print(f"iterations = {nit}, dielectric eigenvalues from {ei.real.min():.4f} to {ei.real.max():.4f}")
print(f"dn(G=0) unscreened = {cx(head(2*A1))} 1/m^2")
print(f"dn(G=0) self-consistent = {cx(head(dn))} 1/m^2")
print(f"dv_ion(G=0) = {cx(head(dv0))} J/m")
print(f"dv_H(G=0) = {cx(wq*head(dn))} J/m")
print(f"dv_xc(G=0) = {cx(head(fxc(n0)*dn))} J/m")
print(f"dv(G=0) = {cx(head(dv))} J/m, |dv/dv_ion| = {abs(head(dv)/head(dv0)):.4f}")
for m in (1, 2):
    b_, s_ = Mel(m, dv0), Mel(m, dv)
    print(f"|M| band 2 -> {m+1}, k=-q/2: bare {b_:.4e} J/m = {b_*conv:.4f} eV/A")
    print(f"   screened {s_:.4e} J/m = {s_*conv:.4f} eV/A, ratio {s_/b_:.4f}")
print(f"splitting: ring {split:.5e} J, 2 lambda |M| = {2*lam*Mel(1, dv):.5e} J")
print(f"vs frozen phonon: dv_ion {err_ion:.1e}, dn {err_n:.1e}, dv {err_v:.1e}")
print(f"weight outside +-q+G = {other:.1e}, vs Dyson = {err_dy:.1e}, translation = {err_t:.1e}")
print(f"no time reversal: gamma = {gam:.1e} J, d = {dhop:.3e} m")
print(f"   error of A+B = {e_ab:.1e}, error of 2A = {e_2a:.3e}")
print(f"metal: mu - band 2 bottom = {mu - E[:, 1].min():.4e} J, kT = {kT:.1e} J")
print(f"   error with all pairs = {e_m:.1e}, without pairs in bands 1-2 = {e_c:.3e}")
print("tests ok")
```

Running it gives:

```
a = 5.00e-10 m, L = 9, nx = 15, filled bands = 2, Z = (2, 2)
b_A = 8.00e-11 m, b_B = 1.00e-10 m, b_ee = 1.00e-10 m, tau_B = 2.250e-10 m
U = 3.00e-19 J, nbar = 8.000e+09 1/m, beta = 0.3, lambda = 1.0e-14 m
e^2/(4 pi eps0) = 2.30708e-28 J m, q = 2.79253e+09 1/m
K0(q b_ee) = 1.43847, K0(q b_A) = 1.64746, w(q) = 6.63732e-28 J m
n0 min = 3.6359e+09 1/m, max = 1.3570e+10 1/m, mean f_xc = -1.3536e-29 J m
gap = 4.9930e-19 J = 3.116 eV
valence width W = 8.9240e-19 J, alpha = 2W = 1.7848e-18 J
|eig| min of H_(k+q)-eps at k=-q/2 = 1.9e-33 J (singular)
lowest eig of shifted operator = 6.4488e-19 J
|P du|/|du| max = 6.9e-15, change for alpha=10W = 1.4e-15
Sternheimer vs sum over empty states: 2.7e-15
valence-valence: largest single-k term = 2.203e+20 1/m^2, total = 3.8e+07 1/m^2
max|dn| unscreened = 1.5712e+20 1/m^2, screened = 1.0958e+20 1/m^2
iterations = 59, dielectric eigenvalues from 0.9861 to 1.9799
dn(G=0) unscreened = -1.60198e+18 -1.65466e+19i 1/m^2
dn(G=0) self-consistent = -2.78340e+17 -9.72441e+18i 1/m^2
dv_ion(G=0) = +4.41163e-25 +8.49110e-09i J/m
dv_H(G=0) = -1.84743e-10 -6.45441e-09i J/m
dv_xc(G=0) = +3.51148e-11 +1.41808e-10i J/m
dv(G=0) = -1.49628e-10 +2.17851e-09i J/m, |dv/dv_ion| = 0.2572
|M| band 2 -> 2, k=-q/2: bare 5.9948e-09 J/m = 3.7417 eV/A
   screened 2.8086e-10 J/m = 0.1753 eV/A, ratio 0.0469
|M| band 2 -> 3, k=-q/2: bare 5.7477e-09 J/m = 3.5874 eV/A
   screened 2.5133e-09 J/m = 1.5687 eV/A, ratio 0.4373
splitting: ring 5.61719e-24 J, 2 lambda |M| = 5.61719e-24 J
vs frozen phonon: dv_ion 5.3e-08, dn 6.4e-08, dv 7.0e-08
weight outside +-q+G = 9.7e-09, vs Dyson = 6.9e-12, translation = 1.2e-04
no time reversal: gamma = 5.0e-20 J, d = 1.250e-10 m
   error of A+B = 2.8e-09, error of 2A = 1.777e-02
metal: mu - band 2 bottom = 1.6451e-19 J, kT = 3.0e-20 J
   error with all pairs = 7.7e-09, without pairs in bands 1-2 = 1.037e+00
tests ok
```
